# Spurious conduction-band filling from Fermi-Dirac and Gaussian smearing at a contact: a numerical check

```python
"""Spurious filling of a semiconductor conduction band by electronic smearing.

Result under test: a 2D band with constant density of states g, whose edge lies
phi above the Fermi level, holds with smearing width sigma and z = phi/sigma
  Fermi-Dirac: n = g sigma ln(1+exp(-z))
  Gaussian:    n = g sigma/2 [exp(-z^2)/sqrt(pi) - z erfc(z)]
where the Gaussian occupation is erfc(x/sigma)/2. The charge n at distance d
from the metal raises the band by e^2 n d/eps0.
Energies in eV, lengths in nm, sheet densities in nm^-2 (printed in cm^-2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import erfc, erfcx, expit, gamma, lambertw

PER_CM2 = 1e14
hbar2_over_m0 = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
e_over_eps0 = const.e / const.epsilon_0 * 1e9                # V nm
kT_room = const.k * 300 / const.e

# Rough typical parameters of monolayer WSe2 on a metal
phi, sigma = 0.5, 0.1
mass, degeneracy = 0.4, 4
gap, lattice_a = 1.6, 0.33
distance, sheet_width = 0.4, 0.08
metal_EF, metal_thickness = 5.5, 1.5
spin_split, q_offset, q_mass, q_degeneracy = 0.04, 0.05, 0.55, 6

dos = degeneracy * mass / (2 * np.pi * hbar2_over_m0)


def occ_fd(x):
    return expit(-x)


def occ_g(x):
    return 0.5 * erfc(x)


def tail_fd(z):
    return np.log1p(np.exp(-z))


def tail_g(z):
    return 0.5 * np.exp(-z**2) * (1 / np.sqrt(np.pi) - z * erfcx(z))


def density(tail, barrier, width):
    return dos * width * tail(barrier / width)


# Closed forms against quadrature of the occupations
for z in (0.0, 1.0, 2.5, 5.0):
    num_fd = quad(occ_fd, z, z + 45, epsabs=0, epsrel=1e-10, limit=300)[0]
    num_g = quad(occ_g, z, z + 6, epsabs=0, epsrel=1e-10, limit=300)[0]
    assert abs(num_fd / tail_fd(z) - 1) < 1e-8
    assert abs(num_g / tail_g(z) - 1) < 1e-8

# Ordering of occupations, and the single sign change behind it
x = np.linspace(0.001, 20, 20000)
assert np.all(occ_g(x) < occ_fd(x))
broadening_gap = np.exp(-x**2) / np.sqrt(np.pi) - 0.25 / np.cosh(x / 2)**2
assert np.count_nonzero(np.diff(np.sign(broadening_gap))) == 1

# Asymptotic tails for a density of states energy^(s-1)
for s in (1.0, 1.5):
    z = 20.0
    # exp(-z^2) is taken out of the Gaussian integral; energy = q^2
    scaled = quad(lambda q: q**(2*s - 1) * erfcx(z + q*q)
                  * np.exp(-2*z*q*q - q**4), 0, 2,
                  epsabs=0, epsrel=1e-11, limit=300)[0]
    leading = gamma(s) / (2 * np.sqrt(np.pi) * z * (2*z)**s)
    correction = (1 - scaled / leading) * z**2
    assert abs(correction / ((s + 1) * (s + 2) / 4) - 1) < 0.03
    z = 12.0
    num = quad(lambda q: 2 * q**(2*s - 1) * occ_fd(z + q*q), 0, 7,
               epsabs=0, epsrel=1e-10, limit=300)[0]
    assert abs(num / (gamma(s) * np.exp(-z)) - 1) < 1e-5

# Variances of the two broadening functions, and the width that matches them
var_fd = quad(lambda y: y*y * expit(y) * expit(-y), -45, 45, limit=300)[0]
var_g = quad(lambda y: y*y * np.exp(-y*y) / np.sqrt(np.pi), -9, 9)[0]
match = np.pi * np.sqrt(2 / 3)
assert abs(np.sqrt(var_fd / var_g) / match - 1) < 1e-7


def matched_difference(z):
    return match * tail_g(z / match) - tail_fd(z)


z_cross = brentq(matched_difference, 0.01, 5)
zs = np.linspace(0.01, 20, 4000)
assert np.all((matched_difference(zs) > 0) == (zs < z_cross))

# Gapped honeycomb band with the same edge mass: explicit k sums
velocity = np.sqrt(hbar2_over_m0 * gap / (2 * mass))         # hbar v, eV nm
hopping = 2 * velocity / (np.sqrt(3) * lattice_a)
cell_area = np.sqrt(3) / 2 * lattice_a**2


def lattice_density(mesh, barrier, width, occupation):
    phase = np.exp(2j * np.pi * np.arange(mesh) / mesh)
    structure = 1 + phase[:, None] + phase[None, :]
    above_edge = np.sqrt((gap/2)**2 + hopping**2 * abs(structure)**2) - gap/2
    return 2 * np.mean(occupation((barrier + above_edge) / width)) / cell_area


slope = 2 / gap + gap / (3 * hopping**2)   # relative rise of the DOS per eV
w_test, b_test = 0.02, 0.1
ratio_fd = (lattice_density(600, b_test, w_test, occ_fd)
            / density(tail_fd, b_test, w_test))
ratio_g = (lattice_density(600, b_test, w_test, occ_g)
           / density(tail_g, b_test, w_test))
assert abs(ratio_fd - (1 + slope * w_test)) < 2e-3
assert abs(ratio_g - (1 + slope * w_test**2 / (2 * b_test))) < 1e-3

# Dipole step of a sheet of finite width, from Poisson's equation
pos = np.linspace(0, 2 * distance, 8001)
profile = np.exp(-(pos - distance)**2 / (2 * sheet_width**2))
profile /= trapezoid(profile, pos)
field = 1 - cumulative_trapezoid(profile, pos, initial=0)
step = cumulative_trapezoid(field, pos, initial=0)
assert abs(step[-1] / distance - 1) < 1e-3
mean_step = trapezoid(profile * step, pos)
assert abs(mean_step / (distance - sheet_width/np.sqrt(np.pi)) - 1) < 1e-3


# Self-consistent rise of the band
def band_rise(tail, barrier, width):
    return brentq(lambda r: r - e_over_eps0 * distance
                  * density(tail, barrier + r, width), 0, 5, xtol=1e-15)


coupling = e_over_eps0 * dos * distance
rise_w = sigma * lambertw(coupling * np.exp(-phi / sigma)).real
rise_fd = band_rise(tail_fd, phi, sigma)
assert abs(rise_w / rise_fd - 1) < 0.01

# Largest width for a tolerated barrier shift from the leaked charge's dipole
# alone; the shift of the metal's own level is not included
shift_tol = 1e-3
n_tol = shift_tol / (e_over_eps0 * distance)
max_fd = brentq(lambda w: density(tail_fd, phi, w) - n_tol, 0.02, 0.5)
max_g = brentq(lambda w: density(tail_g, phi, w) - n_tol, 0.05, 0.5)
max_fd_w = phi / lambertw(dos * phi / n_tol).real
assert abs(max_fd_w / max_fd - 1) < 0.01


# Shift of the metal's chemical potential at fixed electron number
def mu_shift(occupation):
    def excess(shift):
        mu = metal_EF + shift
        cuts = [0, mu - 1, mu, mu + 1, mu + 4]
        total = sum(quad(lambda E: np.sqrt(E) * occupation((E - mu) / sigma),
                         a, b, epsabs=1e-12, epsrel=1e-12, limit=300)[0]
                    for a, b in zip(cuts[:-1], cuts[1:]))
        return total - 2 / 3 * metal_EF**1.5
    return brentq(excess, -0.05, 0.05, xtol=1e-12)


mu_fd, mu_g = mu_shift(occ_fd), mu_shift(occ_g)
assert abs(mu_fd / (-np.pi**2 * sigma**2 / (12 * metal_EF)) - 1) < 0.01
assert abs(mu_g / (-sigma**2 / (8 * metal_EF)) - 1) < 0.01

# Numbers for the worked example
n_fd, n_g = density(tail_fd, phi, sigma), density(tail_g, phi, sigma)
z0 = phi / sigma
print(f"barrier {phi} eV, width {sigma} eV, z = {z0:.1f}")
print(f"mass {mass} m0, degeneracy {degeneracy}, gap {gap} eV")
print(f"lattice constant {lattice_a} nm, charge distance {distance} nm")
print(f"density of states g = {dos*PER_CM2:.3e} cm^-2 eV^-1")
print(f"g*sigma = {dos*sigma*PER_CM2:.3e} cm^-2")
print(f"edge occupation: FD {occ_fd(z0):.3e}, Gaussian {occ_g(z0):.3e}")
print(f"sheet density FD = {n_fd*PER_CM2:.3e} cm^-2")
print(f"sheet density Gaussian = {n_g*PER_CM2:.3e} cm^-2")
print(f"ratio Gaussian/FD = {n_g/n_fd:.3e}")
approx = np.exp(z0 - z0**2) / (4 * np.sqrt(np.pi) * z0**2)
print(f"ratio from asymptotic formula = {approx:.3e}")
n_room = density(tail_fd, phi, kT_room)
print(f"kT at 300 K = {kT_room:.5f} eV")
print(f"thermal density at 300 K = {n_room*PER_CM2:.3e} cm^-2")
n_root2 = density(tail_g, phi, np.sqrt(2) * sigma)
print(f"Gaussian, erfc(x/(sqrt2 sigma)) code: {n_root2*PER_CM2:.3e} cm^-2")
n_match = density(tail_g, phi, match * sigma)
print(f"equal-variance factor = {match:.4f}, width {match*sigma:.4f} eV")
print(f"Gaussian density at equal variance = {n_match*PER_CM2:.3e} cm^-2")
print(f"ratio Gaussian/FD at equal variance = {n_match/n_fd:.3f}")
print(f"equal-variance densities cross at phi/sigma_FD = {z_cross:.3f}")
print("width sweep at fixed barrier (densities without feedback, rises without holes):")
for w in (0.05, 0.1, 0.2):
    a, b = density(tail_fd, phi, w), density(tail_g, phi, w)
    print(f" sigma {w} eV: FD {a*PER_CM2:.2e}, G {b*PER_CM2:.2e} cm^-2")
    print(f"  band rise FD {1e3*band_rise(tail_fd, phi, w):.3g} meV,"
          f" G {1e3*band_rise(tail_g, phi, w):.2g} meV")
print(f"low barriers at sigma {sigma} eV:")
for b in (0.1, 0.2, 0.3):
    a, c = density(tail_fd, b, sigma), density(tail_g, b, sigma)
    print(f" phi {b} eV: FD {a*PER_CM2:.2e}, G {c*PER_CM2:.2e} cm^-2,"
          f" G/FD {c/a:.2e}")
print(f"coupling A = {coupling:.2f} (dimensionless)")
print(f"FD band rise without feedback = "
      f"{1e3*e_over_eps0*distance*n_fd:.2f} meV")
print(f"FD band rise: full {1e3*rise_fd:.2f}, Lambert {1e3*rise_w:.2f} meV")
n_sc = density(tail_fd, phi + rise_fd, sigma)
print(f"FD density with feedback = {n_sc*PER_CM2:.3e} cm^-2")
print(f"density for {1e3*shift_tol:.0f} meV dipole shift = {n_tol*PER_CM2:.3e} cm^-2")
print(f"largest width: FD {max_fd:.4f} eV (Lambert {max_fd_w:.4f} eV)")
print(f"largest width: Gaussian {max_g:.4f} eV")
print(f"their rms broadenings: FD {max_fd*np.sqrt(var_fd):.4f} eV,"
      f" G {max_g*np.sqrt(var_g):.4f} eV")
print("neglected effects, as factors on the density (FD, Gaussian):")
fine = [lattice_density(600, phi, sigma, f) for f in (occ_fd, occ_g)]
print(f" nonparabolic band: {fine[0]/n_fd:.3f}, {fine[1]/n_g:.3f}")
for mesh in (12, 10):
    c = [lattice_density(mesh, phi, sigma, f) for f in (occ_fd, occ_g)]
    print(f" {mesh}x{mesh} mesh / fine mesh: {c[0]/fine[0]:.3f},"
          f" {c[1]/fine[1]:.3g}")
split, side = [], []
for tail in (tail_fd, tail_g):
    base = tail(z0)
    split.append((1 + tail((phi + spin_split) / sigma) / base) / 2)
    side.append(1 + q_degeneracy * q_mass / (degeneracy * mass)
                * tail((phi + q_offset) / sigma) / base)
print(f" K spin splitting {spin_split} eV: {split[0]:.3f}, {split[1]:.3f}")
print(f" six side valleys at +{q_offset} eV, mass {q_mass} m0:"
      f" {side[0]:.3f}, {side[1]:.3f}")
print(f"sheet width {sheet_width} nm: dipole step x {mean_step/distance:.3f}")
holes = tail_fd((gap - phi) / sigma) / tail_fd(z0)
print(f"FD holes/electrons at the barrier and width listed first, equal masses = {holes:.2e}")
print(f"metal (E_F {metal_EF} eV) level shift: FD {1e3*mu_fd:.3f},"
      f" G {1e3*mu_g:.3f} meV")
metal_dos = (2/hbar2_over_m0)**1.5 * np.sqrt(metal_EF) / (2 * np.pi**2)
drain = n_fd / (metal_dos * metal_thickness)
print(f"reservoir drop if spread evenly over {metal_thickness} nm metal (no screening): {1e3*drain:.3f} meV")
print("tests ok")
```

It prints:

```
barrier 0.5 eV, width 0.1 eV, z = 5.0
mass 0.4 m0, degeneracy 4, gap 1.6 eV
lattice constant 0.33 nm, charge distance 0.4 nm
density of states g = 3.342e+14 cm^-2 eV^-1
g*sigma = 3.342e+13 cm^-2
edge occupation: FD 6.693e-03, Gaussian 7.687e-13
sheet density FD = 2.244e+11 cm^-2
sheet density Gaussian = 2.475e+00 cm^-2
ratio Gaussian/FD = 1.103e-11
ratio from asymptotic formula = 1.163e-11
kT at 300 K = 0.02585 eV
thermal density at 300 K = 3.442e+04 cm^-2
Gaussian, erfc(x/(sqrt2 sigma)) code: 1.787e+06 cm^-2
equal-variance factor = 2.5651, width 0.2565 eV
Gaussian density at equal variance = 5.332e+10 cm^-2
ratio Gaussian/FD at equal variance = 0.238
equal-variance densities cross at phi/sigma_FD = 1.818
width sweep at fixed barrier (densities without feedback, rises without holes):
 sigma 0.05 eV: FD 7.59e+08, G 8.64e-34 cm^-2
  band rise FD 0.0548 meV, G 0 meV
 sigma 0.1 eV: FD 2.24e+11, G 2.48e+00 cm^-2
  band rise FD 14.1 meV, G 1.8e-10 meV
 sigma 0.2 eV: FD 5.27e+12, G 2.40e+09 cm^-2
  band rise FD 168 meV, G 0.17 meV
low barriers at sigma 0.1 eV:
 phi 0.1 eV: FD 1.05e+13, G 8.40e+11 cm^-2, G/FD 8.02e-02
 phi 0.2 eV: FD 4.24e+12, G 1.63e+10 cm^-2, G/FD 3.85e-03
 phi 0.3 eV: FD 1.62e+12, G 5.61e+07 cm^-2, G/FD 3.45e-05
coupling A = 24.19 (dimensionless)
FD band rise without feedback = 16.24 meV
FD band rise: full 14.11, Lambert 14.15 meV
FD density with feedback = 1.950e+11 cm^-2
density for 1 meV dipole shift = 1.382e+10 cm^-2
largest width: FD 0.0676 eV (Lambert 0.0676 eV)
largest width: Gaussian 0.2273 eV
their rms broadenings: FD 0.1226 eV, G 0.1607 eV
neglected effects, as factors on the density (FD, Gaussian):
 nonparabolic band: 1.174, 1.015
 12x12 mesh / fine mesh: 1.082, 9.02
 10x10 mesh / fine mesh: 0.781, 4.96e-07
 K spin splitting 0.04 eV: 0.836, 0.507
 six side valleys at +0.05 eV, mass 0.55 m0: 2.253, 1.009
sheet width 0.08 nm: dipole step x 0.887
FD holes/electrons at the barrier and width listed first, equal masses = 2.49e-03
metal (E_F 5.5 eV) level shift: FD -1.496, G -0.227 meV
reservoir drop if spread evenly over 1.5 nm metal (no screening): 0.094 meV
tests ok
```
